# Core Eigenvalues and the Continuation of the Potential Beyond the Sphere: a numerical check

```python
# Sensitivity of a core eigenvalue to the continuation of the spherical potential beyond R.
# Radial equation (Hartree units): -u''/2 + [l(l+1)/2r^2 + V]u = e u ; D = u'/u at R ;
# Q = int_R^inf u^2 (u normalized on all r); kappa^2 = 2(V(R)-e) + l(l+1)/R^2.
# Tested: (e_b-e_a)<u_a|u_b> = int_R^inf u_a dV u_b ; first order de = int_R^inf u^2 dV ;
# constant continuation: shift ~ -u(R)^2 V'(R)/(4 kappa^2), de/dR = Q V'(R), de/dh = Q for step h;
# hard wall: shift*int_0^R u0 uD = -u0(R) uD'(R)/2, ~ kappa u0(R)^2, de/dR = -uD'(R)^2/2 ;
# linearization e(D) ~ e0 + w/(1+p w^2) with phi normalized in the sphere, phidot=dphi/de, p=int phidot^2.
# Example: Na 2s, 2p in the Kohn-Sham potential of NaCl(g) averaged spherically about Na.
import numpy as np, mpmath as mp
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, dft
EV = physical_constants['Hartree energy in eV'][0]
S3 = np.sqrt(3.0)

class Segment:  # grid in x = ln r, y = u/sqrt(r), fourth-order Magnus propagation
    def __init__(s, V, x):
        s.x, s.r, s.h = x, np.exp(x), np.diff(x)
        ra = np.exp(x[:-1] + s.h*(.5 - S3/6)); rb = np.exp(x[:-1] + s.h*(.5 + S3/6))
        s.a2, s.b2, s.Va, s.Vb = ra**2, rb**2, V(ra), V(rb)
    def solve(s, l, e, Z=None):  # Z given: regular solution outward; else decaying one inward
        ga = (l+.5)**2 + 2*s.a2*(s.Va-e); gb = (l+.5)**2 + 2*s.b2*(s.Vb-e)
        a = -S3/12*s.h**2*(gb-ga); g = .5*(ga+gb)
        q = np.sqrt((a*a + s.h**2*g).astype(complex))
        ch, sh = np.cosh(q).real, (np.sinh(q)/q).real
        m = [(ch+sh*a), sh*s.h, sh*s.h*g, (ch-sh*a)]
        if Z is None:
            m = [m[3][::-1], -m[1][::-1], -m[2][::-1], m[0][::-1]]; y, p = 0.0, -1.0
        else:
            y = s.r[0]**(l+.5); p = y*(l+.5 - Z*s.r[0]/(l+1))
        Y, P = [y], [p]
        for m1, m2, m3, m4 in zip(*[t.tolist() for t in m]):
            y, p = m1*y + m2*p, m3*y + m4*p
            Y.append(y); P.append(p)
        Y, P = np.array(Y), np.array(P)
        if Z is None: Y, P = Y[::-1], P[::-1]
        return np.sqrt(s.r)*Y, (P + Y/2)/np.sqrt(s.r)
    def integ(s, f): return simpson(f*s.r, x=s.x)

def inner(V, R): return Segment(V, np.linspace(np.log(1e-4), np.log(R), 1601))
def nodes(u): return int(np.sum(u[1:]*u[:-1] < 0))
def matched(si, so, l, Z, lo, hi):
    def W(e):
        u, du = si.solve(l, e, Z); v, dv = so.solve(l, e)
        return du[-1]*v[0] - u[-1]*dv[0]
    e = brentq(W, lo, hi, xtol=1e-14)
    u, du = si.solve(l, e, Z); v, dv = so.solve(l, e)
    c = u[-1]/v[0]; v, dv = v*c, dv*c
    n = np.sqrt(si.integ(u*u) + so.integ(v*v))
    return dict(e=e, u=u/n, du=du/n, v=v/n, dv=dv/n, Q=so.integ(v*v)/n**2)
def sphere_normalized(si, l, e, Z):
    u, du = si.solve(l, e, Z); n = np.sqrt(si.integ(u*u)); return u/n, du/n
def wall(si, l, Z, lo, hi):
    e = brentq(lambda t: si.solve(l, t, Z)[0][-1], lo, hi, xtol=1e-14)
    u, du = sphere_normalized(si, l, e, Z); return dict(e=e, u=u, du=du)
def D_const(l, Vc, e, R):
    k = np.sqrt(2*(Vc-e)); return -k if l == 0 else -k - 1/(R*(1+k*R))
def rel(a, b): return abs(a/b - 1)

# ---- hydrogen 1s: exact roots from the confluent hypergeometric function ----
mp.mp.dps = 80
def h_parts(e, R):
    k = mp.sqrt(-2*e); a = 1 - 1/k; M = mp.hyp1f1(a, 2, 2*k*R)
    return k, M, 1/R - k + k*a*mp.hyp1f1(a+1, 3, 2*k*R)/M
print("Hydrogen 1s: R[bohr], exact const shift[Ha], /first order, /gradient est., exact wall shift[Ha], /(kappa u^2)")
hyd = {}
for Ri in (5, 10, 20, 40):
    R = mp.mpf(Ri); first = -mp.exp(-2*R)*(1 + 1/R)
    quad = mp.quad(lambda s: 4*(R+s)**2*mp.exp(-2*s)*(1/(R+s) - 1/R), [0, 2, 10, mp.inf])
    assert abs(quad*mp.exp(-2*R)/first - 1) < 1e-15
    kap = mp.sqrt(1 - 2/R); u2 = 4*R**2*mp.exp(-2*R); grad = -u2/R**2/(4*kap**2)
    def fc(t):
        k, M, D = h_parts(-mp.mpf(1)/2 + t*first, R); return D + mp.sqrt(k*k - 2/R)
    tc = mp.findroot(fc, (1.0, 1.02), tol=mp.mpf(10)**-40)
    td = mp.findroot(lambda t: h_parts(-mp.mpf(1)/2 + t*kap*u2, R)[1], (0.98, 1.02), tol=mp.mpf(10)**-40)
    hyd[Ri] = [float(t) for t in (tc*first, tc, tc*first/grad, td*kap*u2, td)]
    print("  %2d  %.4e  %.5f  %.4f  %.4e  %.5f" % (Ri, *hyd[Ri]))
print("  R^2*(exact/first-1) at R=40 bohr: %.3f" % (1600*(hyd[40][1]-1)))
assert 1.0 < 1600*(hyd[40][1]-1) < 2.0          # second order ~ 3V'/(2kappa^3), far above Q
assert abs(hyd[40][2]-1) < 0.04 and abs(hyd[40][2]-1) < abs(hyd[10][2]-1)
assert abs(hyd[40][4]-1) < 2e-3
coul = lambda r: -1/r
eH = wall(inner(coul, 2.0), 0, 1, -0.3, -0.01)['e']
print("  radial solver, wall at R=2 bohr: e = %.9f Ha" % eH)
assert abs(eH + 0.125) < 1e-7
sH = matched(inner(coul, 5.0), Segment(lambda r: -0.2+0*r, np.linspace(np.log(5.), np.log(40.), 1201)), 0, 1, -.6, -.4)
assert abs(sH['e'] + 0.5 - hyd[5][0]) < 1e-7

# ---- NaCl(g): LDA potential averaged spherically about Na ----
d, ZNa, ZCl, rmax = 4.5, 11, 17, 14.0
mol = gto.M(atom='Na 0 0 0; Cl 0 0 %f' % d, unit='Bohr', basis='def2-tzvp', verbose=0)
mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.chkfile = None; mf.grids.level = 3
mf.kernel(); assert mf.converged
dm = mf.make_rdm1()
mu1, w1 = np.polynomial.legendre.leggauss(12); w1 = w1/2
t, wt = np.polynomial.legendre.leggauss(28); t, wt = (t+1)/2, wt/2
th = np.pi*t**3; mu2, w2 = np.cos(th), .5*np.sin(th)*3*np.pi*t**2*wt
for rr in (d-0.1, d+0.1):   # angular rule against the known average of a point-charge potential
    assert rel(np.sum(w2/np.sqrt(rr*rr + d*d - 2*rr*d*mu2)), 1/max(rr, d)) < 1e-4
def averages(rs, mu, w):
    rr, mm = np.repeat(rs, len(mu)), np.tile(mu, len(rs))
    xyz = np.column_stack([rr*np.sqrt(1-mm**2), 0*rr, rr*mm]); vh, vx = [], []
    for i in range(0, len(xyz), 400):
        c = np.ascontiguousarray(xyz[i:i+400])
        vh.append(np.einsum('gij,ij->g', mol.intor('int1e_grids', grids=c), dm))
        ao = dft.numint.eval_ao(mol, c); rho = np.sum((ao @ dm)*ao, axis=1)
        vx.append(np.ravel(dft.libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[1][0]))
    f = lambda a: np.concatenate(a).reshape(len(rs), len(mu)) @ w
    return f(vh), f(vx)
r1 = np.geomspace(1e-4, 2.5, 110)
r2 = np.concatenate([d - np.geomspace(d-2.5, 0.01, 30)[1:], [d], d + np.geomspace(0.01, 10, 26)])
h1, x1 = averages(r1, mu1, w1); h2, x2 = averages(r2, mu2, w2)
assert abs(r2[-1]*h2[-1] - mol.nelectron) < 5e-3
spl = CubicSpline(np.log(np.concatenate([r1, r2])), np.concatenate([h1+x1, h2+x2]))
Vref = lambda r: spl(np.log(r)) - ZNa/r - ZCl/np.maximum(r, d)
def outer(V, R):
    return Segment(V, np.concatenate([np.linspace(np.log(R), np.log(d), 401),
                                      np.linspace(np.log(d), np.log(rmax), 401)[1:]]))
mo = {0: mf.mo_energy[6], 1: float(np.mean(mf.mo_energy[7:10]))}
name = {0: '2s', 1: '2p'}

def analyse(l, R):
    si, so = inner(Vref, R), outer(Vref, R); Vc = float(Vref(R))
    Vp = float(spl(np.log(R), 1))/R + ZNa/R**2
    sc = outer(lambda r: Vc + 0*r, R)
    a = matched(si, so, l, ZNa, mo[l]-.15, mo[l]+.15); e0 = a['e']
    b = matched(si, sc, l, ZNa, mo[l]-.15, mo[l]+.15); w = wall(si, l, ZNa, e0, e0+.5)
    for s in (a, b): assert nodes(s['u']) + nodes(s['v'][:-1]) == 1-l
    assert nodes(w['u'][:-2]) == 1-l and w['e'] < Vc
    dV = Vc - Vref(so.r); dc, dw = b['e']-e0, w['e']-e0
    S = si.integ(a['u']*b['u']) + so.integ(a['v']*b['v'])
    assert rel(so.integ(a['v']*dV*b['v'])/S, dc) < 1e-5
    fa, fb = so.integ(a['v']**2*dV), so.integ(b['v']**2*dV)
    if l == 1: assert fb < dc < fa
    assert abs((fa+fb)/2 - dc) < 0.3*abs(fa - dc)
    assert rel(b['dv'][0]/b['v'][0], D_const(l, Vc, b['e'], R)) < 1e-6
    SD = si.integ(a['u']*w['u'])
    assert rel(-.5*a['u'][-1]*w['du'][-1]/SD, dw) < 1e-5
    de = 2e-5
    f, df = sphere_normalized(si, l, e0, ZNa)
    up, dup = sphere_normalized(si, l, e0+de, ZNa); um, dum = sphere_normalized(si, l, e0-de, ZNa)
    fd, dfd = (up-um)/(2*de), (dup-dum)/(2*de); p = si.integ(fd*fd)
    assert abs(f[-1]*dfd[-1] - fd[-1]*df[-1] + 2) < 1e-4
    D0, Dd = df[-1]/f[-1], dfd[-1]/fd[-1]; om = .5*f[-1]**2*(Dd-D0); omc = om/(1+p*om*om)
    assert rel(om, dw) < 3*a['Q'] and rel(omc, dw) < 0.3*rel(om, dw) + 1e-5
    if l == 1: assert omc > dw*(1-1e-6)
    kap = np.sqrt(2*(Vc-e0) + l*(l+1)/R**2); u2 = a['u'][-1]**2
    assert rel(kap*u2, dw) < 0.3 and dc < 0 < dw and dw > 5*abs(dc)
    assert 0.5 < (-u2*Vp/(4*kap**2))/dc < 3
    return locals()

R0 = 2.0
print("NaCl(g) LDA(Slater+VWN5)/def2-TZVP, d = %.1f bohr, R = %.1f bohr, E = %.5f Ha" % (d, R0, mf.e_tot))
res = {}
for l in (0, 1):
    A = res[l] = analyse(l, R0); a, b, w, si, so = A['a'], A['b'], A['w'], A['si'], A['so']
    e0, Vc, dV, dc, dw, kap, u2 = (A[k] for k in ('e0', 'Vc', 'dV', 'dc', 'dw', 'kap', 'u2'))
    assert abs(e0 - mo[l]) < 0.02     # mainly basis error for 2p; non-spherical terms cancel at first order (2p: in the mean)
    lam = 0.02; el = []
    for s in (1, -1):
        sl = outer(lambda r: Vref(r) + s*lam*(Vc - Vref(r)), R0)
        el.append(matched(si, sl, l, ZNa, e0-.1, e0+.1)['e'])
    assert rel((el[0]-el[1])/(2*lam), A['fa']) < 1e-4
    de = 1e-5
    def Dio(e):
        u, du = si.solve(l, e, ZNa); v, dv = so.solve(l, e); return np.array([du[-1]/u[-1], dv[0]/v[0]])
    Ddot = (Dio(e0+de) - Dio(e0-de))/(2*de)
    assert rel(Ddot[0], -2*(1-a['Q'])/u2) < 1e-4 and rel(Ddot[1], 2*a['Q']/u2) < 1e-4
    Bp, Bm = analyse(l, R0+.01), analyse(l, R0-.01)
    slc = (Bp['b']['e']-Bm['b']['e'])/.02; slw = (Bp['w']['e']-Bm['w']['e'])/.02
    assert rel(slc, b['Q']*A['Vp']) < 2e-3 and rel(slw, -.5*w['du'][-1]**2) < 2e-3
    def e_step(h):
        def F(e):
            u, du = si.solve(l, e, ZNa); return du[-1] - D_const(l, Vc+h, e, R0)*u[-1]
        return brentq(F, e0-.05, w['e'], xtol=1e-14)
    assert abs(e_step(0.) - b['e']) < 1e-8
    assert rel((e_step(1e-3)-e_step(-1e-3))/2e-3, b['Q']) < 1e-4
    if l == 0: print("V(R) = %.5f Ha, V'(R) = %.5f Ha/bohr" % (Vc, A['Vp']))
    print("Na %s: e_ref = %.6f Ha, molecular orbital energy = %.6f Ha" % (name[l], e0, mo[l]))
    print("  Q_ref = %.4e, Q_const = %.4e, u(R)^2 = %.4e /bohr, kappa = %.4f /bohr" % (a['Q'], b['Q'], u2, kap))
    print("  Q/u^2 = %.4f bohr, 1/(2kappa) = %.4f bohr, <dV>_tail = %.4f Ha" % (a['Q']/u2, .5/kap, A['fa']/a['Q']))
    print("  const shift[mHa]: exact %.4f, ref tail %.4f, const tail %.4f, mean %.4f, gradient %.4f"
          % tuple(1e3*z for z in (dc, A['fa'], A['fb'], (A['fa']+A['fb'])/2, -u2*A['Vp']/(4*kap**2))))
    print("  D0 = %.4f, D_phidot = %.4f /bohr, phi(R)^2 = %.4e /bohr, p = %.3f /Ha^2" % (A['D0'], A['Dd'], A['f'][-1]**2, A['p']))
    print("  wall shift[mHa]: exact %.4f, w %.4f, w/(1+pw^2) %.4f, kappa u^2 %.4f, 2kappa^2 Q %.4f"
          % tuple(1e3*z for z in (dw, A['om'], A['omc'], kap*u2, 2*kap**2*a['Q'])))
    print("  uD'(R)^2 = %.4e /bohr^3, overlap int_0^R u0 uD = %.5f" % (w['du'][-1]**2, A['SD']))
    print("  main: const %.4f eV, wall %.4f eV, ratio %.1f, -4kappa^3/V' = %.1f" % (dc*EV, dw*EV, dw/dc, -4*kap**3/A['Vp']))
    print("  h* = wall/Q = %.3f Ha, 2kappa^2 = %.3f Ha; de/dR[mHa/bohr]: const %.3f, wall %.3f" % (dw/a['Q'], 2*kap**2, 1e3*slc, 1e3*slw))
    print("  step h[Ha]: exact shift, linearized, const shift + Q_const h [mHa]")
    last = -1.0
    for h in (0.1, 1.0, 10.0, 100.0, 1e4):
        ex = e_step(h) - e0; sh = 0.0
        for _ in range(30):
            D = D_const(l, Vc+h, e0+sh, R0); o = A['om']*(D-A['D0'])/(D-A['Dd']); sh = o/(1+A['p']*o*o)
        assert abs(sh-ex) < a['Q']*dw and last < ex < dw and ex < dc + b['Q']*h
        last = ex
        print("    %8.1f  %.4f  %.4f  %.2f" % (h, 1e3*ex, 1e3*sh, 1e3*(dc + b['Q']*h)))
    assert rel(dw-last, w['du'][-1]**2/(2*np.sqrt(2e4))) < 0.05
print("charge of 2s^2 2p^6 beyond R (reference): %.4f e" % (2*res[0]['a']['Q'] + 6*res[1]['a']['Q']))
print("scan: state, R[bohr], V(R)[Ha], Q, const shift[mHa], wall shift[mHa], ratio")
for l in (0, 1):
    prev = None
    for R in (1.8, 2.0, 2.2, 2.5):
        A = res[l] if R == R0 else analyse(l, R)
        assert abs(A['e0'] - res[l]['e0']) < 1e-6      # reference level does not depend on R
        if prev: assert abs(A['dc']) < abs(prev['dc']) and A['dw'] < prev['dw']
        prev = A
        print("  %s  %.1f  %.4f  %.3e  %.4f  %.4f  %.1f" % (name[l], R, A['Vc'], A['a']['Q'], 1e3*A['dc'], 1e3*A['dw'], A['dw']/A['dc']))
print("verified")
```

It prints:

```
Hydrogen 1s: R[bohr], exact const shift[Ha], /first order, /gradient est., exact wall shift[Ha], /(kappa u^2)
   5  -5.8593e-05  1.07551  0.7744  3.5830e-03  1.01886
  10  -2.3045e-09  1.01641  0.8944  7.3672e-07  0.99905
  20  -4.4782e-18  1.00390  0.9487  6.4480e-15  0.99992
  40  -1.8517e-35  1.00095  0.9747  1.1258e-31  0.99999
  R^2*(exact/first-1) at R=40 bohr: 1.527
  radial solver, wall at R=2 bohr: e = -0.125000000 Ha
NaCl(g) LDA(Slater+VWN5)/def2-TZVP, d = 4.5 bohr, R = 2.0 bohr, E = -620.24549 Ha
V(R) = -0.50972 Ha, V'(R) = 0.47434 Ha/bohr
Na 2s: e_ref = -2.088155 Ha, molecular orbital energy = -2.088064 Ha
  Q_ref = 7.2890e-03, Q_const = 7.8191e-03, u(R)^2 = 2.7087e-02 /bohr, kappa = 1.7768 /bohr
  Q/u^2 = 0.2691 bohr, 1/(2kappa) = 0.2814 bohr, <dV>_tail = -0.0874 Ha
  const shift[mHa]: exact -0.6718, ref tail -0.6372, const tail -0.7091, mean -0.6732, gradient -1.0175
  D0 = -1.8257, D_phidot = 1.9083 /bohr, phi(R)^2 = 2.7286e-02 /bohr, p = 2.627 /Ha^2
  wall shift[mHa]: exact 50.5966, w 50.9435, w/(1+pw^2) 50.5985, kappa u^2 48.1273, 2kappa^2 Q 46.0207
  uD'(R)^2 = 3.7272e-01 /bohr^3, overlap int_0^R u0 uD = 0.99293
  main: const -0.0183 eV, wall 1.3768 eV, ratio -75.3, -4kappa^3/V' = -47.3
  h* = wall/Q = 6.942 Ha, 2kappa^2 = 6.314 Ha; de/dR[mHa/bohr]: const 3.711, wall -186.400
  step h[Ha]: exact shift, linearized, const shift + Q_const h [mHa]
         0.1  0.0871  0.0871  0.11
         1.0  5.3999  5.3999  7.15
        10.0  22.5879  22.5880  77.52
       100.0  39.0132  39.0141  781.24
     10000.0  49.2958  49.2975  78190.68
Na 2p: e_ref = -1.087182 Ha, molecular orbital energy = -1.085718 Ha
  Q_ref = 2.0518e-02, Q_const = 2.4289e-02, u(R)^2 = 5.4968e-02 /bohr, kappa = 1.2864 /bohr
  Q/u^2 = 0.3733 bohr, 1/(2kappa) = 0.3887 bohr, <dV>_tail = -0.1085 Ha
  const shift[mHa]: exact -2.5086, ref tail -2.2263, const tail -2.8467, mean -2.5365, gradient -3.9388
  D0 = -1.3223, D_phidot = 1.5907 /bohr, phi(R)^2 = 5.6120e-02 /bohr, p = 2.443 /Ha^2
  wall shift[mHa]: exact 80.4115, w 81.7382, w/(1+pw^2) 80.4257, kappa u^2 70.7130, 2kappa^2 Q 67.9117
  uD'(R)^2 = 4.5331e-01 /bohr^3, overlap int_0^R u0 uD = 0.98153
  main: const -0.0683 eV, wall 2.1881 eV, ratio -32.1, -4kappa^3/V' = -18.0
  h* = wall/Q = 3.919 Ha, 2kappa^2 = 3.310 Ha; de/dR[mHa/bohr]: const 11.526, wall -226.689
  step h[Ha]: exact shift, linearized, const shift + Q_const h [mHa]
         0.1  -0.2209  -0.2209  -0.08
         1.0  13.1096  13.1096  21.78
        10.0  43.3161  43.3181  240.38
       100.0  65.9313  65.9394  2426.42
     10000.0  78.8251  78.8387  242890.35
charge of 2s^2 2p^6 beyond R (reference): 0.1377 e
scan: state, R[bohr], V(R)[Ha], Q, const shift[mHa], wall shift[mHa], ratio
  2s  1.8  -0.6237  1.524e-02  -2.0448  105.6076  -51.6
  2s  2.0  -0.5097  7.289e-03  -0.6718  50.5966  -75.3
  2s  2.2  -0.4295  3.452e-03  -0.2244  24.1768  -107.8
  2s  2.5  -0.3489  1.111e-03  -0.0434  7.9126  -182.3
  2p  1.8  -0.6237  3.498e-02  -6.3884  142.0405  -22.2
  2p  2.0  -0.5097  2.052e-02  -2.5086  80.4115  -32.1
  2p  2.2  -0.4295  1.199e-02  -1.0128  45.9367  -45.4
  2p  2.5  -0.3489  5.337e-03  -0.2612  20.0343  -76.7
verified
```
